# Second-layer nucleation on islands with a strong edge barrier: verification in Python

```python
"""
Second-layer nucleation on an island with a strong edge barrier.
Result under test: for a compact island of radius R
    tau   = R^2/(8 D) + R/(2 kappa)      mean residence time of an adatom
    omega = Phi^2 tau  ~  R^5            irreversible nucleation rate
when the edge barrier is strong, and for a growing island the median radius
at nucleation is R_c = [7 ln2 kappa A_c Omega^3/(pi^3 F)]^(1/7).
Symbols: D diffusion constant, kappa edge transfer velocity, Phi arrivals per
second on the island, F flux (monolayer/s), A_c sites collected per island,
Omega site area, T_m mean meeting time of two adatoms on a closed island.
Lattice tests: triangular lattice, spacing 1, hop rate 1 per direction,
outward edge bonds crossed at rate 'exit_rate'.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import k as k_boltzmann, e as charge

STEPS = [(1, 0), (0, 1), (-1, 0), (0, -1), (1, -1), (-1, 1)]
SITE_AREA = np.sqrt(3) / 2
D_LATTICE = 1.5


def hexagon(s):
    return [(i, j) for i in range(-s, s + 1) for j in range(-s, s + 1)
            if abs(i + j) <= s]


def disc(radius):
    m = int(1.2 * radius) + 2
    return [(i, j) for i in range(-m, m + 1) for j in range(-m, m + 1)
            if i * i + i * j + j * j <= radius**2]


def escape_matrix(sites, exit_rate, open_bonds=0):
    """Symmetric matrix L with dP/dt = -L P; also the number of edge bonds.
    The first 'open_bonds' edge bonds have no extra barrier."""
    index = {site: n for n, site in enumerate(sites)}
    rows, cols, vals = [], [], []
    edge_bonds = 0
    for (i, j), n in index.items():
        total = 0.0
        for di, dj in STEPS:
            m = index.get((i + di, j + dj))
            if m is None:
                total += 1.0 if edge_bonds < open_bonds else exit_rate
                edge_bonds += 1
            else:
                total += 1.0
                rows.append(n)
                cols.append(m)
                vals.append(-1.0)
        rows.append(n)
        cols.append(n)
        vals.append(total)
    size = len(sites)
    L = sp.csr_matrix((vals, (rows, cols)), shape=(size, size))
    return L, edge_bonds


def residence(L):
    """Mean time to escape from every starting site."""
    return spsolve(L.tocsc(), np.ones(L.shape[0]))


def symmetric_sum(L, X):
    Y = L @ X
    return Y + Y.T


def solve_pairs(L, free, rhs):
    """Conjugate gradients for two independent walkers on the free pairs."""
    X = np.zeros_like(rhs)
    r = rhs.copy()
    p = r.copy()
    rr = np.vdot(r, r)
    target = 1e-16 * rr
    for _ in range(3000):
        q = free * symmetric_sum(L, p)
        step = rr / np.vdot(p, q)
        X += step * p
        r -= step * q
        new = np.vdot(r, r)
        if new < target:
            return X
        p = r + (new / rr) * p
        rr = new
    raise RuntimeError("pair solver did not converge")


def contact_pairs(sites):
    """1 where two atoms are on the same or on neighbouring sites."""
    L, _ = escape_matrix(sites, 1.0)
    return (L.toarray() != 0).astype(float)


def nucleation_rate(sites, exit_rate):
    """Leading order in flux: omega/f^2 (f = arrivals per site), and tau."""
    L, _ = escape_matrix(sites, exit_rate)
    contact = contact_pairs(sites)
    free = 1.0 - contact
    meet = contact + solve_pairs(L, free, -free * symmetric_sum(L, contact))
    t = residence(L)
    return t @ meet.sum(axis=1), t.mean()


def closed_meeting_time(sites):
    L, _ = escape_matrix(sites, 0.0)
    free = 1.0 - contact_pairs(sites)
    return solve_pairs(L, free, free).mean()


def exponent(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


# Residence time: continuum formula against the lattice, moderate barrier
big = disc(30.0)
exit_mid = 0.05
L_mid, bonds_mid = escape_matrix(big, exit_mid)
tau_mid = residence(L_mid).mean()
kappa_mid = 6 / np.pi * exit_mid
tau_mid_formula = 30.0**2 / (8 * D_LATTICE) + 30.0 / (2 * kappa_mid)
# tolerance: the lattice edge is defined only to about half a spacing
assert abs(tau_mid / tau_mid_formula - 1) < 0.04

# Lower bound N/(exit_rate*B), reached for a strong barrier
for rate in (1.0, 0.05, 1e-5):
    L_b, bonds = escape_matrix(hexagon(10), rate)
    ratio_bound = residence(L_b).mean() * rate * bonds / L_b.shape[0]
    assert ratio_bound > 1 - 1e-9
assert ratio_bound < 1.001

# Exponents of the residence time with and without barrier
tau_sizes = np.array([12, 18, 25])
tau_strong = [residence(escape_matrix(hexagon(s), 1e-5)[0]).mean()
              for s in tau_sizes]
tau_none = [residence(escape_matrix(hexagon(s), 1.0)[0]).mean()
            for s in tau_sizes]
slope_tau_strong = exponent(tau_sizes + 0.5, tau_strong)
slope_tau_none = exponent(tau_sizes + 0.5, tau_none)
assert abs(slope_tau_strong - 1) < 0.02
assert abs(slope_tau_none - 2) < 0.12   # edge offset of half a spacing

# Exponent of the nucleation rate from the full two-adatom problem
sizes = np.array([4, 7, 10, 14])
omega_strong = []
for s in sizes:
    w, t = nucleation_rate(hexagon(s), 1e-5)
    omega_strong.append(w)
slope_omega = exponent(sizes + 0.5, omega_strong)
assert abs(slope_omega - 5) < 0.05
n14 = len(hexagon(14))
prefactor_ratio = w / (n14**2 * t)
assert abs(prefactor_ratio - 1) < 0.01

# Correction for pairs that fail to meet, at a moderate barrier
T7, T14 = closed_meeting_time(hexagon(7)), closed_meeting_time(hexagon(14))
w_mod, tau_mod = nucleation_rate(hexagon(14), 0.01)
meet_exact = w_mod / (n14**2 * tau_mod)
meet_formula = 1 / (1 + 2 * T14 / tau_mod)
assert meet_exact < 0.95
assert abs(meet_exact / meet_formula - 1) < 0.05

# Logarithm in the meeting time; tolerance: small islands, edge corrections
n7 = len(hexagon(7))
log_slope = (T14 / n14 - T7 / n7) / (0.5 * np.log(n14 / n7)) / SITE_AREA
log_slope_ratio = log_slope * 4 * np.pi * D_LATTICE
assert abs(log_slope_ratio - 1) < 0.25

# Mean-field count: all encounters of independent adatoms
mf_sizes = np.array([12, 24])
mf_rates = []
for s in mf_sizes:
    sites = hexagon(s)
    L_s, _ = escape_matrix(sites, 1e-5)
    contact = contact_pairs(sites)
    into_contact = -(1 - contact) * symmetric_sum(L_s, contact)
    density = residence(L_s)
    mf_rates.append(0.5 * density @ into_contact @ density)
slope_mf = exponent(mf_sizes + 0.5, mf_rates)
assert abs(slope_mf - 4) < 0.15         # edge pairs are missing
assert mf_rates[-1] > 10 * len(sites)**2 * density.mean()

# Worked example: illustrative values, with an edge barrier chosen high enough
# for the R^5 law. At about 0.1 eV, nearer to clean Pt(111), the R^5 law and
# the R_c formula fail under these conditions.
a = 0.28                                 # nm
T = 300.0                                # K
prefactor = 1e12                         # 1/s per direction
E_diff, E_edge, E_bond = 0.26, 0.20, 0.50   # eV
F = 0.01                                 # monolayer/s
A_c = 1e4                                # sites per island
kT = k_boltzmann * T / charge
hop = prefactor * np.exp(-E_diff / kT)
barrier_factor = np.exp(-E_edge / kT)
hop_edge = hop * barrier_factor
Omega = SITE_AREA * a**2
D = 1.5 * hop * a**2
kappa = 6 / np.pi * hop_edge * a
ell = D / kappa
R_c = (7 * np.log(2) * kappa * A_c * Omega**3 / (np.pi**3 * F))**(1 / 7)

# Simulated arrivals and departures on growing islands
rng = np.random.default_rng(5)
shape = (4000, 600)
arrivals = np.cumsum(rng.exponential(size=shape), axis=1)
times = np.sqrt(2 * arrivals / (F**2 * A_c))
radii = np.sqrt(Omega * F * times * A_c / np.pi)
stays = rng.exponential(size=shape) * radii / (2 * kappa)
hits = np.diff(times, axis=1) < stays[:, :-1]
first = hits.argmax(axis=1)
R_nuc = np.where(hits.any(axis=1), radii[np.arange(shape[0]), first + 1],
                 np.inf)
R_median = np.median(R_nuc)
assert abs(R_median / R_c - 1) < 0.015   # sampling error and rare double stays

print("LATTICE TESTS")
print(f"tau lattice/formula, moderate barrier: {tau_mid/tau_mid_formula:.4f}")
print(f"tau/(lower bound), strong barrier: {ratio_bound:.5f}")
print(f"exponent of tau, strong barrier: {slope_tau_strong:.3f}")
print(f"exponent of tau, no barrier: {slope_tau_none:.3f}")
print(f"exponent of omega, strong barrier: {slope_omega:.3f}")
print(f"omega/(Phi^2 tau), strong barrier: {prefactor_ratio:.4f}")
print(f"meeting probability, hop ratio 100, exact: {meet_exact:.4f}")
print(f"meeting probability, hop ratio 100, formula: {meet_formula:.4f}")
print(f"log slope of T_m, lattice/formula: {log_slope_ratio:.3f}")
print(f"exponent of mean-field encounter rate: {slope_mf:.3f}")
print("EXAMPLE, INPUTS (rough values)")
print(f"a = {a} nm, T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"prefactor = {prefactor:.0e} 1/s per direction")
print(f"diffusion, edge, bond energy = {E_diff}, {E_edge}, {E_bond} eV")
print(f"F = {F} monolayer/s, A_c = {A_c:.0f} sites")
print("EXAMPLE, RESULTS")
print(f"site area = {Omega:.5f} nm^2")
print(f"terrace hop rate = {hop:.3e} 1/s per direction")
print(f"edge hop rate = {hop_edge:.3e} 1/s per bond")
print(f"D = {D:.3e} nm^2/s")
print(f"kappa = {kappa:.3e} nm/s")
print(f"ell = D/kappa = {ell:.1f} nm")
for R in (3.0, 6.0):
    L_R, _ = escape_matrix(disc(R / a), barrier_factor)
    tau_lat = residence(L_R).mean() / hop
    tau_lin = R / (2 * kappa)
    assert abs(tau_lat / tau_lin - 1) < 0.06   # ragged small lattice disc
    Phi_R = F * np.pi * R**2 / Omega
    print(f"R = {R:.0f} nm: tau linear law = {tau_lin*1e6:.2f} us,"
          f" lattice = {tau_lat*1e6:.2f} us")
    print(f"  Phi = {Phi_R:.3f} 1/s, omega = {Phi_R**2*tau_lin:.3e} 1/s")

N_c = np.pi * R_c**2 / Omega
Phi_c = F * N_c
tau_c = R_c / (2 * kappa)
omega_c = Phi_c**2 * tau_c
print(f"R_c = {R_c:.3f} nm = {R_c/a:.2f} a")
print(f"simulated median radius = {R_median:.3f} nm")
print(f"sites in island at R_c = {N_c:.0f}, coverage = {N_c/A_c:.3f}")
print(f"growth time to R_c = {N_c/(F*A_c):.2f} s")
print(f"at R_c: Phi = {Phi_c:.2f} 1/s, tau = {tau_c*1e6:.2f} us")
print(f"at R_c: omega = {omega_c:.4f} 1/s")

# Size of the neglected effects at R_c
T_m = N_c * (T14 / n14 + SITE_AREA / (4 * np.pi * D_LATTICE)
             * 0.5 * np.log(N_c / n14)) / hop
missed = 1 - 1 / (1 + 2 * T_m / tau_c)
breakup = 6 * hop * np.exp(-E_bond / kT)
sites_c = disc(R_c / a)
L_c, bonds_c = escape_matrix(sites_c, barrier_factor)
L_open, _ = escape_matrix(sites_c, barrier_factor, open_bonds=1)
open_ratio = residence(L_c).mean() / residence(L_open).mean()
assert open_ratio > 2
hex_sites = hexagon(14)
hex_bonds = escape_matrix(hex_sites, 1.0)[1]
disc_bonds = 12 / SITE_AREA * np.sqrt(n14 * SITE_AREA / np.pi)
print("NEGLECTED EFFECTS AT R_c")
print(f"diffusion part of tau, R/(4 ell) = {100*R_c/(4*ell):.2f} %")
print(f"meeting time T_m = {T_m*1e6:.3f} us")
print(f"pairs that fail to meet = {100*missed:.2f} %")
print(f"mean-field overcount tau/(2 T_m) = {tau_c/(2*T_m):.1f}")
print(f"mean adatom number Phi*tau = {Phi_c*tau_c:.2e}")
print(f"dimer break-up rate = {breakup:.3f} 1/s")
print(f"break-up rate/Phi = {breakup/Phi_c:.4f}")
print(f"times failed meetings = {breakup/Phi_c*missed:.2e}")
print(f"tau hexagon/disc of equal area = {disc_bonds/hex_bonds:.4f}")
print(f"edge 1.5 times longer: R_c times {1.5**(1/7):.3f}")
print(f"edge barrier +0.05 eV: R_c times {np.exp(-0.05/(7*kT)):.3f}")
print(f"edge bonds at R_c = {bonds_c}")
print(f"one bond without barrier: tau divided by {open_ratio:.2f}")
print("OK")
```

It prints:

```
LATTICE TESTS
tau lattice/formula, moderate barrier: 0.9858
tau/(lower bound), strong barrier: 1.00002
exponent of tau, strong barrier: 0.999
exponent of tau, no barrier: 1.892
exponent of omega, strong barrier: 4.990
omega/(Phi^2 tau), strong barrier: 0.9995
meeting probability, hop ratio 100, exact: 0.6933
meeting probability, hop ratio 100, formula: 0.6896
log slope of T_m, lattice/formula: 1.136
exponent of mean-field encounter rate: 4.081
EXAMPLE, INPUTS (rough values)
a = 0.28 nm, T = 300 K, kT = 0.02585 eV
prefactor = 1e+12 1/s per direction
diffusion, edge, bond energy = 0.26, 0.2, 0.5 eV
F = 0.01 monolayer/s, A_c = 10000 sites
EXAMPLE, RESULTS
site area = 0.06790 nm^2
terrace hop rate = 4.287e+07 1/s per direction
edge hop rate = 1.872e+04 1/s per bond
D = 5.042e+06 nm^2/s
kappa = 1.001e+04 nm/s
ell = D/kappa = 503.6 nm
R = 3 nm: tau linear law = 149.83 us, lattice = 150.11 us
  Phi = 4.164 1/s, omega = 2.598e-03 1/s
R = 6 nm: tau linear law = 299.66 us, lattice = 302.97 us
  Phi = 16.657 1/s, omega = 8.314e-02 1/s
R_c = 6.500 nm = 23.22 a
simulated median radius = 6.478 nm
sites in island at R_c = 1955, coverage = 0.196
growth time to R_c = 19.55 s
at R_c: Phi = 19.55 1/s, tau = 324.64 us
at R_c: omega = 0.1241 1/s
NEGLECTED EFFECTS AT R_c
diffusion part of tau, R/(4 ell) = 0.32 %
meeting time T_m = 7.292 us
pairs that fail to meet = 4.30 %
mean-field overcount tau/(2 T_m) = 22.3
mean adatom number Phi*tau = 6.35e-03
dimer break-up rate = 1.025 1/s
break-up rate/Phi = 0.0524
times failed meetings = 2.25e-03
tau hexagon/disc of equal area = 1.0503
edge 1.5 times longer: R_c times 1.060
edge barrier +0.05 eV: R_c times 0.759
edge bonds at R_c = 318
one bond without barrier: tau divided by 4.68
OK
```
